**Cyclic passivation–etch window for a long trench**

The floor polymer clears in every etch step and the coated wall stays covered when D_f/(k_c + k_i Φ_c) < t_e/t_d < D_w/(k_c + y k_i Φ_w). Here D_f and D_w are the polymer growth rates on floor and wall, k_c and k_i the chemical and full-flux ion removal rates, and y the relative yield of wall ions. The relative ion fluxes are Φ_c = ½ erf[1/(√2 σA)] at the floor corner and Φ_w = σ/√(2π) at the top of the wall, with σ the rms ion slope and A the aspect ratio. The program asserts the flux formulas against traced straight ion paths, and σ against the equation of motion in a sheath. It marches the film thickness in time 3 % inside and outside each edge of the window, for two deposition times, and asserts the predicted outcome. For the example the window is 0.645 to 2.264 as long as the wall film is thin against the corner shadow, whose width is σ times the depth, about 314 nm. The 62 nm of film that grows at the top by full depth raises the lower edge to about 0.74. The chosen ratio of 1.667 lies inside the window in both cases. The output also sizes neglected effects: with a precursor sticking probability of 0.01 and fluorine at full strength throughout the trench, depletion limits the aspect ratio to about 8. Fluorine loss at the floor raises this limit. Ion shadowing alone would allow about 104 if the wall film stayed negligibly thin, but at these settings the growing film closes the opening before that depth.

## Numerical verification

```python
"""Cyclic passivation-etch window for a long trench.

Result under test: with rho = t_etch/t_dep, the floor polymer clears in every
etch step and the coated wall stays covered if and only if
  D_f/(k_c + k_i*Phi_c) < rho < D_w/(k_c + y*k_i*Phi_w),
  Phi_c = erf(1/(sqrt(2)*sigma*A))/2,   Phi_w = sigma/sqrt(2*pi).
D_f, D_w : polymer growth rates on floor and wall (nm/s)
k_c      : polymer removal by fluorine, all surfaces (nm/s)
k_i      : polymer removal by the full ion flux (nm/s)
y        : polymer yield of wall ions relative to floor ions
sigma    : rms ion slope v_x/v_z;  A : depth/width of the trench
Lengths inside the trench are measured in trench widths.
The wall film is taken as thin against the corner shadow, sigma*depth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfinv, ndtri

# ---------- chosen parameters (rough regime of deep silicon etching) ----------
width_um, depth_um = 2.0, 10.0
t_dep, t_etch = 3.0, 5.0
D_f, D_w, k_c, k_i, y = 4.0, 3.0, 1.2, 10.0, 1.0
silicon_rate = 100.0                      # nm/s on bare silicon
T_ion, T_el, V_sheath = 0.2, 3.0, 100.0   # eV, eV, V
density = 1e17                            # plasma density at sheath edge, m^-3
pressure_mTorr, T_gas, volume_L, flow_sccm = 30.0, 300.0, 30.0, 300.0
cross_section = 5e-19                     # ion-neutral collisions, m^2
sticking = 0.01                           # polymer precursor
A = depth_um / width_um
rho = t_etch / t_dep


# ---------- derived formulas ----------
def floor_formula(x, aspect, s):
    q = np.sqrt(2) * s * aspect
    return 0.5 * (erf(x / q) + erf((1 - x) / q))


def wall_formula(z, s):
    return s / np.sqrt(2 * np.pi) * (1 - np.exp(-1 / (2 * s**2 * z**2)))


def window(aspect, s):
    corner = 0.5 * erf(1 / (np.sqrt(2) * s * aspect))
    wall = s / np.sqrt(2 * np.pi)
    return D_f / (k_c + k_i * corner), D_w / (k_c + y * k_i * wall)


sigma = np.sqrt(T_ion / (2 * V_sheath + T_el))


# ---------- ion slope from the equation of motion in a sheath ----------
def motion(t, state):
    z, v = state
    return [v, 4 / 3 * V_sheath * max(z, 0.0) ** (1 / 3)]


def reach_wafer(t, state):
    return state[0] - 1


reach_wafer.terminal = True
path = solve_ivp(motion, [0, 5], [0.0, np.sqrt(T_el)], events=reach_wafer,
                 rtol=1e-9, atol=1e-11)
assert len(path.t_events[0]) == 1
sigma_motion = np.sqrt(T_ion) / path.y_events[0][0][1]
assert abs(sigma_motion / sigma - 1) < 1e-5

# ---------- ion fluxes by tracing straight trajectories ----------
n_ray = 1500
s_test, A_test = 0.3, 5.0                 # broad ions: strong shadowing
start = ((np.arange(n_ray) + 0.5) / n_ray)[:, None]
slope = (s_test * ndtri((np.arange(n_ray) + 0.5) / n_ray))[None, :]
landing = start + slope * A_test
for x in (0.01, 0.2, 0.5):
    traced = np.mean(np.abs(landing - x) < 0.01) / 0.02
    assert abs(traced / floor_formula(x, A_test, s_test) - 1) < 0.02
right = slope[:, slope[0] > 0]
hit_depth = (1 - start) / right
for z in (1.0, 2.5, 4.5):
    traced = np.sum(np.abs(hit_depth - z) < 0.1) / n_ray**2 / 0.2
    assert abs(traced / wall_formula(z, s_test) - 1) < 0.02
# perfectly mirroring walls: fold the landing point, count wall crossings
folded = np.abs((landing + 1) % 2 - 1)
mirror_corner = np.mean(folded < 0.02) / 0.02
mirror_wall = np.mean(np.abs(np.floor(landing))) / (2 * A_test)
assert abs(mirror_corner - 1) < 0.02
assert abs(mirror_wall / (s_test / np.sqrt(2 * np.pi)) - 1) < 0.01


# ---------- film thickness marched in time, fluxes by quadrature ----------
def gauss(u, s):
    return np.exp(-u**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))


def floor_quad(x, aspect, s):
    low, high = max((x - 1) / aspect, -12 * s), min(x / aspect, 12 * s)
    return quad(gauss, low, high, args=(s,))[0]


def wall_quad(z, s):
    return quad(lambda u: u * gauss(u, s), 0, min(1 / z, 12 * s))[0]


floor_x = [0.0, 0.02, 0.1, 0.3, 0.5]
wall_z = np.linspace(0.02 * A, A, 6)
n_floor = len(floor_x)
growth = np.array([D_f] * n_floor + [D_w] * len(wall_z))


def march(t1, t2, s, cycles, lag=0.0, steps=1000):
    """Film at the end of each etch step, and clearing times (nan: none)."""
    ion = np.array([k_i * floor_quad(x, A, s) for x in floor_x]
                   + [y * k_i * wall_quad(z, s) for z in wall_z])
    film, precursor = np.zeros(len(growth)), 0.0
    ends, clears = [], []
    for _ in range(cycles):
        for target, duration in ((1.0, t1), (0.0, t2)):
            dt = duration / steps
            half = np.exp(-dt / (2 * lag)) if lag > 0 else 0.0
            clear = np.full(len(growth), np.nan)
            for k in range(steps):
                middle = target + (precursor - target) * half
                precursor = target + (middle - target) * half
                rate = growth * middle - k_c * (1 - middle)
                rate = rate - ion * (1 - target)
                film = np.maximum(film + dt * rate, 0.0)
                clear[np.isnan(clear) & (film == 0)] = (k + 1) * dt
        ends.append(film.copy())
        clears.append(clear)
    return np.array(ends), np.array(clears)


def outcome(t1, ratio, s):
    ends, clears = march(t1, ratio * t1, s, 4, steps=500)
    floor_clears = bool(np.all(np.isfinite(clears[:, :n_floor])))
    wall_survives = bool(np.all(ends[:, n_floor:] > 0))
    return floor_clears, wall_survives


rho_min, rho_max = window(A, sigma)
for t1 in (t_dep, 2 * t_dep):
    assert outcome(t1, 0.97 * rho_min, sigma) == (False, True)
    assert outcome(t1, 1.03 * rho_min, sigma) == (True, True)
    assert outcome(t1, 0.97 * rho_max, sigma) == (True, True)
    assert outcome(t1, 1.03 * rho_max, sigma) == (True, False)
assert rho_min < rho < rho_max

# ---------- worked example ----------
phi_c = floor_formula(0.0, A, sigma)
phi_mid = floor_formula(0.5, A, sigma)
phi_w = sigma / np.sqrt(2 * np.pi)
loss_corner = k_c + k_i * phi_c
loss_mid = k_c + k_i * phi_mid
loss_wall = k_c + y * k_i * phi_w
clear_corner = D_f * t_dep / loss_corner
clear_mid = D_f * t_dep / loss_mid
wall_gain = D_w * t_dep - loss_wall * t_etch
ends, clears = march(t_dep, t_etch, sigma, 4)
assert abs(clears[-1, 0] - clear_corner) < 0.011     # one or two time steps
assert abs(clears[-1, n_floor - 1] - clear_mid) < 0.011
assert np.allclose(ends[:, n_floor], wall_gain * np.arange(1, 5), atol=1e-3)
silicon_mid = silicon_rate * (t_etch - clear_mid)
silicon_corner = silicon_rate * (t_etch - clear_corner)
cycles_needed = int(np.ceil(depth_um * 1000 / silicon_mid))
wall_film = cycles_needed * wall_gain
narrowing = 2 * wall_film / (width_um * 1000)

# ---------- limits ----------
ion_min = k_c * (D_f - D_w) / (D_w * phi_c - y * D_f * phi_w)
corner_q, wall_q = floor_quad(0.0, A, sigma), wall_quad(0.01, sigma)
ion_root = brentq(lambda k: D_w / (k_c + y * k * wall_q)
                  - D_f / (k_c + k * corner_q), 1e-3, 20)
assert abs(ion_root / ion_min - 1) < 1e-5
sigma_max = np.sqrt(2 * np.pi) * (D_w / rho - k_c) / (y * k_i)
assert outcome(t_dep, rho, 0.95 * sigma_max) == (True, True)
assert outcome(t_dep, rho, 1.05 * sigma_max) == (True, False)
A_shadow = 1 / (np.sqrt(2) * sigma * erfinv(2 * (D_f / rho - k_c) / k_i))
A_root = brentq(lambda a: k_c + k_i * floor_quad(0.0, a, sigma) - D_f / rho,
                2, 1000)
assert abs(A_root / A_shadow - 1) < 1e-5


# ---------- precursor depletion by diffuse re-emission ----------
# fluorine is kept at full strength throughout the trench
def neutral_flux(aspect, stick, n_wall=60, n_bottom=21):
    """Flux on each strip relative to the flux through the opening."""
    z, x = np.linspace(0, aspect, n_wall + 1), np.linspace(0, 1, n_bottom + 1)
    left = [((0, a), (0, b)) for a, b in zip(z[:-1], z[1:])]
    other = [((1, a), (1, b)) for a, b in zip(z[:-1], z[1:])]
    bottom = [((a, aspect), (b, aspect)) for a, b in zip(x[:-1], x[1:])]
    strips = np.array(left + other + bottom + [((0, 0), (1, 0))], float)
    p, q = strips[:, 0], strips[:, 1]

    def dist(a, b):
        return np.linalg.norm(a[:, None] - b[None], axis=2)

    view = np.abs(dist(p, p) + dist(q, q) - dist(p, q) - dist(q, p))
    view = view / (2 * np.linalg.norm(q - p, axis=1)[:, None])
    np.fill_diagonal(view, 0.0)
    assert np.allclose(view.sum(axis=1), 1, atol=1e-9)
    inner = view[:-1, :-1]
    flux = np.linalg.solve(np.eye(len(inner)) - (1 - stick) * inner,
                           view[:-1, -1])
    return flux[:n_wall], flux[2 * n_wall:]


direct = neutral_flux(A, 1.0)[1][10]
assert abs(direct * np.sqrt(1 + 4 * A**2) - 1) < 0.01
wall_neutral, floor_neutral = neutral_flux(A, sticking)
lowest = wall_neutral.min()
needed = loss_wall * t_etch / (D_w * t_dep)
wall_gain_depleted = lowest * D_w * t_dep - loss_wall * t_etch
assert wall_gain_depleted > 0
stick_max = brentq(lambda s: neutral_flux(A, s)[0].min() - needed, 1e-4, 0.5)
A_depletion = brentq(lambda a: neutral_flux(a, sticking)[0].min() - needed,
                     2, 40)
clear_no_fluorine = D_f * t_dep / (k_i * phi_c)

# ---------- gas exchange lag ----------
pressure = pressure_mTorr * 1e-3 * const.torr
flow = flow_sccm * 1e-6 / 60 * const.atm * T_gas / const.zero_Celsius
lag = pressure * volume_L * 1e-3 / flow
lag_ends, lag_clears = march(t_dep, t_etch, sigma, 5, lag=lag)
lag_gain = lag_ends[-1, n_floor] - lag_ends[-2, n_floor]
assert abs(lag_gain - wall_gain) < 2e-3
assert np.all(np.isfinite(lag_clears[:, :n_floor]))
assert np.all(lag_ends[:, n_floor:] > 0)

# ---------- sheath collisions ----------
debye = np.sqrt(const.epsilon_0 * T_el / (density * const.e))
sheath = np.sqrt(2) / 3 * debye * (2 * V_sheath / T_el) ** 0.75
free_path = const.k * T_gas / (pressure * cross_section)
collided = 1 - np.exp(-sheath / free_path)

# ---------- output ----------
print(f"trench width, depth: {width_um:.1f}, {depth_um:.1f} um; A = {A:.1f}")
print(f"deposition, etch step: {t_dep:.1f}, {t_etch:.1f} s")
print(f"growth floor, wall: {D_f:.1f}, {D_w:.1f} nm/s")
print(f"removal k_c, k_i: {k_c:.1f}, {k_i:.1f} nm/s; y = {y:.1f}")
print(f"bare silicon etch rate: {silicon_rate:.0f} nm/s")
print(f"kT_i, kT_e: {T_ion:.1f}, {T_el:.1f} eV; sheath {V_sheath:.0f} V")
print(f"rms ion slope sigma: {sigma:.4f}")
print(f"sigma from equation of motion: {sigma_motion:.4f}")
print(f"ion flux corner, mid floor: {phi_c:.4f}, {phi_mid:.4f}")
print(f"ion flux on wall, largest: {phi_w:.5f}")
print(f"removal at corner: {loss_corner:.3f} nm/s")
print(f"removal at mid floor: {loss_mid:.3f} nm/s")
print(f"removal on wall: {loss_wall:.3f} nm/s")
print(f"window of t_etch/t_dep, thin film: {rho_min:.3f} to {rho_max:.3f}")
print(f"chosen t_etch/t_dep: {rho:.3f}")
print(f"window of t_etch: {rho_min*t_dep:.2f} to {rho_max*t_dep:.2f} s")
print(f"floor film per deposition: {D_f*t_dep:.1f} nm")
print(f"wall film per deposition: {D_w*t_dep:.1f} nm")
print(f"wall film lost per etch step: {loss_wall*t_etch:.2f} nm")
print(f"clearing time mid floor: {clear_mid:.2f} s")
print(f"clearing time corner: {clear_corner:.2f} s")
print(f"marched times mid, corner: {clears[-1, n_floor-1]:.2f}, "
      f"{clears[-1, 0]:.2f} s")
print(f"wall film gain per cycle: {wall_gain:.2f} nm")
print(f"silicon per cycle mid floor: {silicon_mid:.0f} nm")
print(f"silicon per cycle corner: {silicon_corner:.0f} nm")
print(f"cycles to full depth at constant mid-floor rate: {cycles_needed}")
print(f"wall film at top after these: {wall_film:.0f} nm")
print(f"narrowing of the opening: {100*narrowing:.1f} %")
print(f"least k_i for an open window: {ion_min:.3f} nm/s")
print(f"largest sigma the wall tolerates: {sigma_max:.3f}")
print(f"A limit from ion shadowing, thin film: {A_shadow:.0f}")
print(f"precursor sticking: {sticking:.3f}")
print(f"lowest precursor flux on wall: {lowest:.3f} of opening")
print(f"precursor flux wall needs: {needed:.3f} of opening")
print(f"wall gain there, depleted: {wall_gain_depleted:.2f} nm per cycle")
print(f"largest sticking at this A, full fluorine: {stick_max:.4f}")
print(f"A limit from depletion, full fluorine: {A_depletion:.1f}")
print(f"corner clearing, no fluorine: {clear_no_fluorine:.2f} s")
print(f"pressure {pressure_mTorr:.0f} mTorr, gas {T_gas:.0f} K")
print(f"chamber {volume_L:.0f} L, flow {flow_sccm:.0f} sccm")
print(f"gas residence time: {lag:.3f} s")
print(f"corner clearing with lag, rounded up: {lag_clears[-1, 0]:.2f} s")
print(f"wall gain per cycle with lag: {lag_gain:.2f} nm")
print(f"first wall film left with lag: {lag_ends[0, n_floor]:.2f} nm")
print(f"corner clearing, mirror walls: {D_f*t_dep/(k_c+k_i):.2f} s")
print(f"mirror test (sigma {s_test:.1f}) corner flux: {mirror_corner:.3f}")
print(f"plasma density at sheath edge: {density:.0e} m^-3")
print(f"collision cross section: {cross_section:.0e} m^2")
print(f"sheath thickness, Child law: {sheath*1e3:.2f} mm")
print(f"ion mean free path: {free_path*1e3:.2f} mm")
print(f"ions that collide in the sheath, low estimate: {100*collided:.0f} %")
print("no test failed")
```

Running it gives:

```
trench width, depth: 2.0, 10.0 um; A = 5.0
deposition, etch step: 3.0, 5.0 s
growth floor, wall: 4.0, 3.0 nm/s
removal k_c, k_i: 1.2, 10.0 nm/s; y = 1.0
bare silicon etch rate: 100 nm/s
kT_i, kT_e: 0.2, 3.0 eV; sheath 100 V
rms ion slope sigma: 0.0314
sigma from equation of motion: 0.0314
ion flux corner, mid floor: 0.5000, 0.9986
ion flux on wall, largest: 0.01252
removal at corner: 6.200 nm/s
removal at mid floor: 11.186 nm/s
removal on wall: 1.325 nm/s
window of t_etch/t_dep, thin film: 0.645 to 2.264
chosen t_etch/t_dep: 1.667
window of t_etch: 1.94 to 6.79 s
floor film per deposition: 12.0 nm
wall film per deposition: 9.0 nm
wall film lost per etch step: 6.63 nm
clearing time mid floor: 1.07 s
clearing time corner: 1.94 s
marched times mid, corner: 1.07, 1.94 s
wall film gain per cycle: 2.37 nm
silicon per cycle mid floor: 393 nm
silicon per cycle corner: 306 nm
cycles to full depth at constant mid-floor rate: 26
wall film at top after these: 62 nm
narrowing of the opening: 6.2 %
least k_i for an open window: 0.828 nm/s
largest sigma the wall tolerates: 0.150
A limit from ion shadowing, thin film: 104
precursor sticking: 0.010
lowest precursor flux on wall: 0.850 of opening
precursor flux wall needs: 0.736 of opening
wall gain there, depleted: 1.02 nm per cycle
largest sticking at this A, full fluorine: 0.0198
A limit from depletion, full fluorine: 8.1
corner clearing, no fluorine: 2.40 s
pressure 30 mTorr, gas 300 K
chamber 30 L, flow 300 sccm
gas residence time: 0.216 s
corner clearing with lag, rounded up: 1.95 s
wall gain per cycle with lag: 2.37 nm
first wall film left with lag: 2.41 nm
corner clearing, mirror walls: 1.07 s
mirror test (sigma 0.3) corner flux: 1.000
plasma density at sheath edge: 1e+17 m^-3
collision cross section: 5e-19 m^2
sheath thickness, Child law: 0.45 mm
ion mean free path: 2.07 mm
ions that collide in the sheath, low estimate: 19 %
no test failed
```
